# Joule-heated supported channel: temperature profile and the 90 percent length: a program that tests the result

```python
"""Steady temperature of a uniformly Joule-heated supported channel.

Result under test: with ends at ambient temperature,
    rise(x) = (p/G) * (1 - cosh(x/lam)/cosh(u)),  lam = sqrt(k*t/G),  u = L/(2*lam),
and the midpoint reaches 90 % of the long-channel rise p/G at L/lam = 2*arccosh(10).
k: film conductivity, t: film thickness, G: conductance to the substrate per area,
p: heating power per area, L: channel length, x: position from the middle.
Material values are rough typical ones for monolayer MoS2 on SiO2 on silicon.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.constants import e, epsilon_0
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def collocation(u, left=0.0, right=0.0, n=40):
    """Solve v''/u^2 - v + 1 = 0 on [-1, 1]; return points, v and v'."""
    s = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    D = np.outer(c, 1 / c) / (s[:, None] - s[None, :] + np.eye(n + 1))
    D -= np.diag(D.sum(axis=1))
    A = D @ D / u**2 - np.eye(n + 1)
    b = -np.ones(n + 1)
    A[0], A[-1] = np.eye(n + 1)[0], np.eye(n + 1)[-1]
    b[0], b[-1] = right, left
    v = np.linalg.solve(A, b)
    return s, v, D @ v


def mid_numeric(u):
    return collocation(u)[1][20]


def mid_formula(u):
    return 1 - 1 / np.cosh(u)


def ratio_formula(fraction):
    return 2 * np.arccosh(1 / (1 - fraction))


# Profile, midpoint and heat split against the differential equation
for u in (0.5, 2.0, 3.0, 8.0):
    s, v, dv = collocation(u)
    assert np.max(np.abs(v - (1 - np.cosh(u * s) / np.cosh(u)))) < 1e-8
    integral = cheb.chebint(cheb.chebfit(s, v, 40))
    mean = (cheb.chebval(1, integral) - cheb.chebval(-1, integral)) / 2
    to_contacts = (dv[-1] - dv[0]) / (2 * u**2)
    assert abs(to_contacts - np.tanh(u) / u) < 1e-7
    assert abs(mean - (1 - np.tanh(u) / u)) < 1e-7

# Length ratios found by root search on the numerical solution
ratios = {}
for fraction in (0.5, 0.9, 0.99):
    ratios[fraction] = 2 * brentq(lambda u: mid_numeric(u) - fraction, 0.1, 9,
                                  xtol=1e-12)
    assert abs(ratios[fraction] - ratio_formula(fraction)) < 1e-5
ratio90 = ratio_formula(0.9)
u90 = ratio90 / 2
assert abs(ratio90 - 2 * np.log(10 + np.sqrt(99))) < 1e-12

# Short- and long-channel limits (next-order terms set the tolerances)
assert abs(mid_numeric(0.05) / (0.05**2 / 2) - 1) < 2e-3
assert abs((1 - mid_numeric(7.0)) / (2 * np.exp(-7.0)) - 1) < 1e-4

# Warm ends add edge*sech(u) at the midpoint; opposite end changes cancel there
assert abs(collocation(u90, 0.2, 0.2)[1][20] - 0.9 - 0.2 / np.cosh(u90)) < 1e-8
assert abs(collocation(u90, 0.2, -0.2)[1][20] - 0.9) < 1e-8

# Example inputs, SI units
T0 = 300.0
k, t = 40.0, 0.65e-9
G_int, k_ox, d_ox = 15e6, 1.4, 30e-9
G_metal = 20e6
width = 5e-6
current, density, mobility = 100.0, 1e17, 30e-4
R_contact = 1e-3
kt = k * t
G = 1 / (1 / G_int + d_ox / k_ox)
lam = np.sqrt(kt / G)
L90 = ratio90 * lam
R_sheet = 1 / (e * density * mobility)
p = current**2 * R_sheet
rise_long = p / G


def film_on_oxide(L, lateral, G_c, edge_heat=0.0, n=70, nz=15):
    """Midpoint rise from finite volumes: film row on top of oxide rows.
    lateral: 1 or 0 switches sideways heat flow in the oxide;
    G_c: film-to-metal conductance beyond the channel end; edge_heat in W/m."""
    h, dz = L / 2 / n, d_ox / nz
    nx = n + int(np.ceil(250e-9 / h)) + 1
    w = np.full(nx, h)
    w[0] = w[-1] = h / 2
    covered = np.where(np.arange(nx) > n, w, 0.0)
    covered[n] = h / 2
    idx = np.arange(nx * (nz + 1)).reshape(nz + 1, nx)
    links = [(idx[0, :-1], idx[0, 1:], kt / h),
             (idx[1:, :-1], idx[1:, 1:], lateral * k_ox * dz / h),
             (idx[0], idx[1], w / (1 / G_int + dz / (2 * k_ox))),
             (idx[1:-1], idx[2:], w * k_ox / dz)]
    rows, cols, vals = [], [], []
    for i, j, g in links:
        g = np.broadcast_to(g, i.shape).ravel()
        i, j = i.ravel(), j.ravel()
        rows += [i, j, i, j]
        cols += [i, j, j, i]
        vals += [g, g, -g, -g]
    ground = np.zeros(idx.size)
    ground[idx[-1]] += w * 2 * k_ox / dz
    ground[idx[0]] += covered * G_c
    rows.append(idx.ravel())
    cols.append(idx.ravel())
    vals.append(ground)
    source = np.zeros(idx.size)
    source[idx[0]] = p * (w - covered)
    source[n] += edge_heat
    A = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(idx.size, idx.size)).tocsc()
    return spsolve(A, source)[0]


IDEAL = 1e15  # film-to-metal conductance so large that the end is held at T0

# Imperfect contacts: formula against finite volumes
lam_c = np.sqrt(kt / (G + G_metal))
r = lam_c / lam
contact_heat = current**2 * R_contact


def mid_real_contact(u):
    return 1 - 1 / (np.cosh(u) + r * np.sinh(u))


extra_edge = contact_heat * lam_c / (kt * (np.cosh(u90) + r * np.sinh(u90)))
assert abs(film_on_oxide(L90, 0, IDEAL) / rise_long - 0.9) < 3e-4
for L in (100e-9, L90):
    numeric = film_on_oxide(L, 0, G_metal) / rise_long
    assert abs(numeric - mid_real_contact(L / 2 / lam)) < 5e-4
numeric = (film_on_oxide(L90, 0, G_metal, contact_heat)
           - film_on_oxide(L90, 0, G_metal))
assert abs(numeric / extra_edge - 1) < 5e-3
L90_contact = 2 * lam * brentq(lambda u: mid_real_contact(u) - 0.9, 0.1, 9)

# Sideways heat flow in the oxide, with a grid check and the long-channel limit
spread = film_on_oxide(L90, 1, IDEAL) / rise_long
spread_fine = film_on_oxide(L90, 1, IDEAL, n=140, nz=30) / rise_long
assert abs(spread - spread_fine) < 2e-3
assert spread_fine < 0.9
assert abs(film_on_oxide(1.5e-6, 1, IDEAL, n=300) / rise_long - 1) < 1e-3
both = film_on_oxide(L90, 1, G_metal) / rise_long
both_heat = film_on_oxide(L90, 1, G_metal, contact_heat) / rise_long
L90_both = brentq(lambda L: film_on_oxide(L, 1, G_metal) / rise_long - 0.9,
                  50e-9, 600e-9, xtol=1e-11)

# Temperature-dependent conductivity (1/T) and mobility (T^-1.2, linearised)
exponent = 1.2
a = rise_long / T0
b = exponent * rise_long / T0


def nonlinear_mid(a_k, b_p):
    grid = np.linspace(0, u90, 60)
    guess = np.array([1 - np.cosh(grid) / np.cosh(u90),
                      -np.sinh(grid) / np.cosh(u90)])
    sol = solve_bvp(lambda s, y: np.array([(1 + a_k * y[0]) * y[1],
                                           (1 - b_p) * y[0] - 1]),
                    lambda ya, yb: np.array([ya[1], yb[0]]),
                    grid, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.sol(0.0)[0]


feedback = mid_formula(u90 * np.sqrt(1 - b)) / (1 - b)
assert abs(nonlinear_mid(0.0, b) - feedback) < 1e-6
mid_nonlinear = nonlinear_mid(a, b)

# Silicon under a uniformly heated rectangle: centre rise, all heat going down
k_si = 140.0
si_rise = p / (np.pi * k_si) * (L90 * np.arcsinh(width / L90)
                                + width * np.arcsinh(L90 / width))
polar = 4 * (quad(lambda f: L90 / 2 / np.cos(f), 0, np.arctan(width / L90))[0]
             + quad(lambda f: width / 2 / np.cos(f), 0, np.arctan(L90 / width))[0])
assert abs(p * polar / (2 * np.pi * k_si) / si_rise - 1) < 1e-6

# Metal pad as a long fin carrying channel heat and contact heat to the substrate
kt_pad = 150.0 * 50e-9
G_pad = 1 / (1 / G_metal + 1 / G)
pad_conductance = np.sqrt(kt_pad * G_pad)
h = 10 * np.sqrt(kt_pad / G_pad) / 500
w = np.full(501, h)
w[0] = w[-1] = h / 2
A = np.diag(G_pad * w)
for i in range(500):
    A[i:i + 2, i:i + 2] += kt_pad / h * np.array([[1, -1], [-1, 1]])
assert abs(np.linalg.solve(A, np.eye(501)[0])[0] * pad_conductance - 1) < 1e-3
heat_to_contact = p * lam * np.tanh(u90)
pad_rise = (heat_to_contact + contact_heat) / pad_conductance

# Electrical and phonon scales
drain_voltage = current * R_sheet * L90
oxide_field = e * density / (3.9 * epsilon_0)
heat_capacity, sound_speed = 2e6, 3e3
phonon_path = 2 * k / (heat_capacity * sound_speed)
seebeck = 200e-6
peltier_heat = seebeck * T0 * current

print(f"L/lambda for 50, 90, 99 %: {ratio_formula(.5):.4f}, {ratio90:.5f}, "
      f"{ratio_formula(.99):.4f}")
print(f"same, root search on numerical solution: {ratios[.5]:.4f}, "
      f"{ratios[.9]:.5f}, {ratios[.99]:.4f}")
print(f"estimate 2 ln 20: {2*np.log(20):.5f}")
print(f"u at 90 %: {u90:.5f}")
print(f"heat share to contacts at 90 %: {np.tanh(u90)/u90:.4f}")
print(f"mean rise / long-channel rise at 90 %: {1-np.tanh(u90)/u90:.4f}")
print("INPUTS (rough typical values)")
print(f"film k = {k:.0f} W/m/K, t = {t*1e9:.2f} nm, ambient = {T0:.0f} K")
print(f"film-oxide interface = {G_int/1e6:.0f} MW/m2/K")
print(f"oxide k = {k_ox} W/m/K, thickness = {d_ox*1e9:.0f} nm")
print(f"current = {current:.0f} uA/um, density = {density/1e4:.1e} cm^-2")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, width = {width*1e6:.0f} um")
print("IDEAL MODEL")
print(f"oxide alone = {k_ox/d_ox/1e6:.2f} MW/m2/K, total G = {G/1e6:.2f} MW/m2/K")
print(f"thickness check G t/k = {G*t/k:.1e}")
print(f"healing length = {lam*1e9:.2f} nm")
print(f"90 % length = {L90*1e9:.1f} nm")
print(f"sheet resistance = {R_sheet/1e3:.2f} kOhm per square")
print(f"heating p = {p/1e6:.1f} MW/m2 = {p/1e7:.2f} kW/cm2")
print(f"long-channel rise = {rise_long:.2f} K")
for L in (100e-9, L90, 1000e-9):
    print(f"midpoint rise at L = {L*1e9:.1f} nm: "
          f"{rise_long*mid_formula(L/2/lam):.2f} K")
print("NEGLECTED EFFECTS, at the ideal 90 % length")
print(f"film-metal conductance = {G_metal/1e6:.0f} MW/m2/K, "
      f"lambda_c = {lam_c*1e9:.1f} nm, r = {r:.3f}")
print(f"midpoint fraction, real contacts: {mid_real_contact(u90):.4f}")
print(f"90 % length, real contacts: {L90_contact*1e9:.1f} nm, "
      f"L/lambda = {L90_contact/lam:.3f}")
print(f"midpoint fraction, oxide spreading, ideal contacts: {spread_fine:.3f}")
print(f"midpoint fraction, spreading + real contacts: {both:.3f}")
print(f"90 % length, spreading + real contacts: {L90_both*1e9:.0f} nm, "
      f"L/lambda = {L90_both/lam:.2f}")
print(f"contact resistance = {R_contact*1e3:.1f} kOhm um, "
      f"heat per contact = {contact_heat:.1f} W/m")
print(f"channel heat into each ideal contact = {heat_to_contact:.2f} W/m")
print(f"midpoint rise added by contact heat at edges: {extra_edge:.2f} K")
print(f"midpoint fraction, spreading + contacts + contact heat: {both_heat:.3f}")
print(f"metal pad (150 W/m/K, 50 nm) rise = {pad_rise:.2f} K, "
      f"midpoint effect = {pad_rise/np.cosh(u90):.2f} K")
print(f"silicon rise, upper estimate (140 W/m/K) = {si_rise:.2f} K")
print(f"k ~ 1/T and mobility ~ T^-{exponent}: midpoint = "
      f"{mid_nonlinear*rise_long:.2f} K")
print(f"  long-channel rise then = {rise_long/(1-b):.2f} K, "
      f"fraction = {mid_nonlinear*(1-b):.4f}, b = {b:.4f}")
print(f"phonon mean free path (2 MJ/m3/K, 3 km/s) = {phonon_path*1e9:.1f} nm, "
      f"/lambda = {phonon_path/lam:.2f}")
print(f"Peltier heat (200 uV/K) = +/-{peltier_heat:.1f} W/m at the two contacts")
print(f"channel voltage = {drain_voltage:.3f} V, "
      f"gate overdrive = {oxide_field*d_ox:.1f} V")
print(f"oxide field = {oxide_field/1e8:.2f} MV/cm, "
      f"channel field = {current*R_sheet/1e8:.4f} MV/cm")
print(f"drift speed = {current/(e*density)*100:.2e} cm/s")
print("ALL CHECKS PASSED")
```

Printed output:

```
L/lambda for 50, 90, 99 %: 2.6339, 5.98645, 10.5966
same, root search on numerical solution: 2.6339, 5.98645, 10.5966
estimate 2 ln 20: 5.99146
u at 90 %: 2.99322
heat share to contacts at 90 %: 0.3324
mean rise / long-channel rise at 90 %: 0.6676
INPUTS (rough typical values)
film k = 40 W/m/K, t = 0.65 nm, ambient = 300 K
film-oxide interface = 15 MW/m2/K
oxide k = 1.4 W/m/K, thickness = 30 nm
current = 100 uA/um, density = 1.0e+13 cm^-2
mobility = 30 cm2/Vs, width = 5 um
IDEAL MODEL
oxide alone = 46.67 MW/m2/K, total G = 11.35 MW/m2/K
thickness check G t/k = 1.8e-04
healing length = 47.86 nm
90 % length = 286.5 nm
sheet resistance = 20.81 kOhm per square
heating p = 208.1 MW/m2 = 20.81 kW/cm2
long-channel rise = 18.33 K
midpoint rise at L = 100.0 nm: 6.85 K
midpoint rise at L = 286.5 nm: 16.50 K
midpoint rise at L = 1000.0 nm: 18.33 K
NEGLECTED EFFECTS, at the ideal 90 % length
film-metal conductance = 20 MW/m2/K, lambda_c = 28.8 nm, r = 0.602
midpoint fraction, real contacts: 0.9374
90 % length, real contacts: 241.5 nm, L/lambda = 5.046
midpoint fraction, oxide spreading, ideal contacts: 0.896
midpoint fraction, spreading + real contacts: 0.934
90 % length, spreading + real contacts: 245 nm, L/lambda = 5.13
contact resistance = 1.0 kOhm um, heat per contact = 10.0 W/m
channel heat into each ideal contact = 9.91 W/m
midpoint rise added by contact heat at edges: 0.69 K
midpoint fraction, spreading + contacts + contact heat: 0.973
metal pad (150 W/m/K, 50 nm) rise = 2.70 K, midpoint effect = 0.27 K
silicon rise, upper estimate (140 W/m/K) = 0.62 K
k ~ 1/T and mobility ~ T^-1.2: midpoint = 17.68 K
  long-channel rise then = 19.78 K, fraction = 0.8940, b = 0.0733
phonon mean free path (2 MJ/m3/K, 3 km/s) = 13.3 nm, /lambda = 0.28
Peltier heat (200 uV/K) = +/-6.0 W/m at the two contacts
channel voltage = 0.596 V, gate overdrive = 13.9 V
oxide field = 4.64 MV/cm, channel field = 0.0208 MV/cm
drift speed = 6.24e+05 cm/s
ALL CHECKS PASSED
```
